# Inverse-cube Thomas-Fermi tail of a point charge in two dimensions

A point charge in a uniform sheet of mobile carriers brings in two quantities: the Coulomb constant $C=e^2/(4\pi\varepsilon)$, an energy times a length, and a screening wavenumber $q_s$, an inverse length. The interaction energy of a carrier in the sheet with the screened charge must therefore have the form

$$U(r)=C\,q_s\,f(q_s r).$$

If $f$ ends in a power $p$, then $U\propto C q_s^{1-p}r^{-p}$. Dimensions do not fix $p$, but the geometry suggests it. The carriers cancel the total charge and hold the sheet nearly at constant potential far away. Above the sheet, the slowest-decaying harmonic potential that vanishes on the plane is that of a vertical dipole, $z/(r^2+z^2)^{3/2}$, and mirror symmetry puts its reflection below. The normal field at the sheet, and hence the induced charge density, falls as $1/r^3$. In Thomas-Fermi theory the local potential is proportional to that density, so $p=3$ and $U\propto C/(q_s^2r^3)$. The derivation below confirms the power and fixes the coefficient.

The sheet has zero thickness, lies at $z=0$, and is embedded in a medium of uniform permittivity $\varepsilon$ without gates. Its carriers have a parabolic, isotropic band of mass $m$ and two spin states. A static impurity of charge magnitude $e$ sits at height $d\ge0$. I write the energy of a carrier as $V=sU$, with $s=+1$ for repulsion and $s=-1$ for attraction, so that $U$ is the magnitude.

The states inside the Fermi circle number, per area,

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad E_F=\frac{\hbar^2k_F^2}{2m},$$

so $n=DE_F$ with a constant density of states $D=m/(\pi\hbar^2)$. In equilibrium the electrochemical potential is uniform. The Thomas-Fermi assumption treats each point as a piece of uniform gas with local Fermi energy $E_F-V$, which gives

$$n(\mathbf r)=D\,[E_F-V(\mathbf r)],\qquad \delta n=-DV .$$

At zero temperature this relation is already linear wherever $V<E_F$. Linearization thus costs nothing for an attractive charge within Thomas-Fermi theory; for a repulsive one it fails where $V>E_F$, since the density cannot become negative. At temperature $T$, integrating the Fermi function gives $n=DkT\ln(1+e^{\mu/kT})$. Its derivative is $D/(1+e^{-\mu/kT})$, and eliminating $\mu$ through $1+e^{\mu/kT}=e^{n/(DkT)}$ gives

$$\frac{dn}{d\mu}=D\left[1-e^{-E_F/kT}\right],\qquad E_F\equiv n/D .$$

This replaces $D$ in the linear response when the gas is warm.

Carriers repel one another, so Poisson's equation for $V$ has the source $s\,\delta(\mathbf r)\delta(z-d)+\delta n\,\delta(z)$. Inserting $\delta n=-DsU$ and dividing by $s$,

$$\nabla^2U=-\frac{e^2}{\varepsilon}\left[\delta(\mathbf r)\delta(z-d)-DU\,\delta(z)\right].$$

A Fourier transform in the plane turns this into

$$-U''+q^2U+2q_s\,\delta(z)\,U=\frac{e^2}{\varepsilon}\,\delta(z-d),\qquad q_s=\frac{e^2D}{2\varepsilon}=2\pi CD .$$

The decaying solution of $-G''+q^2G=\delta(z-z')$ is $e^{-q|z-z'|}/(2q)$, because its slope jumps by $-1$ at $z'$. Adding the contributions of the impurity and of the sheet,

$$U(q,z)=\frac{e^2}{2\varepsilon q}e^{-q|z-d|}-\frac{q_s}{q}\,U(q,0)\,e^{-q|z|}.$$

Setting $z=0$ and collecting $U(q,0)$ on the left, where it is multiplied by $1+q_s/q$, gives

$$U(q,0)=\frac{2\pi C\,e^{-qd}}{q+q_s}.$$

In the inverse transform the angular integral produces $2\pi J_0(qr)$, hence

$$U(r)=C\int_0^\infty\frac{q\,e^{-qd}}{q+q_s}\,J_0(qr)\,dq .$$

For $d=0$ this oscillating integral is understood as the limit $d\to0^+$.

To find the tail without relying on a formal expansion, write $1/(q+q_s)=\int_0^\infty e^{-(q+q_s)t}dt$. For $d>0$ the double integral converges absolutely and the order may be exchanged. The required $q$ integral follows from $J_0(qr)=(2\pi)^{-1}\int_0^{2\pi}e^{iqr\cos\theta}d\theta$:

$$\int_0^\infty e^{-qs}J_0(qr)\,dq=\frac1{2\pi}\int_0^{2\pi}\frac{d\theta}{s-ir\cos\theta}=\frac1{\sqrt{r^2+s^2}} .$$

Here $s$ denotes a positive length. Applying $-d/ds$ to both sides,

$$\int_0^\infty q\,e^{-qs}J_0(qr)\,dq=\frac{s}{(r^2+s^2)^{3/2}} .$$

With $s=t+d$ the potential becomes

$$U(r)=C\int_0^\infty e^{-q_st}\,\frac{t+d}{[r^2+(t+d)^2]^{3/2}}\,dt .$$

This is a positive superposition of vertical-dipole potentials, so $U$ never changes sign in this model. For $r>0$ the limit $d\to0$ can be taken directly.

Now take out $r^{-3}$ and set $u=(t+d)^2/r^2$. The function $(1+u)^{-3/2}$ is convex, so for $u>0$ it lies above its tangent at $u=0$ and below 1:

$$1-\tfrac32u<(1+u)^{-3/2}<1 .$$

The upper bound needs the integral

$$\int_0^\infty e^{-q_st}(t+d)\,dt=\frac1{q_s^2}+\frac d{q_s}=\frac{1+q_sd}{q_s^2},$$

and the lower one also needs $\int_0^\infty e^{-q_st}(t+d)^3dt=(a^3+3a^2+6a+6)/q_s^4$, with $a=q_sd$. Together they give

$$U_{\rm tail}(r)=\frac{C(1+q_sd)}{q_s^2r^3},$$

$$1-\frac{3(a^3+3a^2+6a+6)}{2(1+a)(q_sr)^2}<\frac{U}{U_{\rm tail}}<1 .$$

As $r\to\infty$ both bounds tend to 1, which proves the inverse cube. For a charge in the plane, $a=0$, and with $x=q_sr$

$$U(r)\to\frac{C}{q_s^2r^3},\qquad 1-\frac9{x^2}<\frac{U}{U_{\rm tail}}<1 .$$

At $x=10$ the computed ratio is 0.926 against a lower bound of 0.910; at $x=50$ it is 0.9964.

The opposite limit follows from the same integral. With $d=0$ and $t=rw$,

$$U=\frac Cr\int_0^\infty e^{-xw}\frac{w}{(1+w^2)^{3/2}}\,dw\to\frac Cr\qquad(x\to0),$$

since the integral without the exponential equals 1. Close to the charge the carriers have not yet screened it.

A closed form for $d=0$ comes from $q/(q+q_s)=1-q_s/(q+q_s)$. The first term gives $1/r$. In the second, the exponential representation and then $t=r\sinh v$ give

$$\int_0^\infty\frac{J_0(qr)}{q+q_s}dq=\int_0^\infty\frac{e^{-q_st}}{\sqrt{r^2+t^2}}dt=\int_0^\infty e^{-x\sinh v}dv .$$

The last integral is the standard representation of $(\pi/2)[H_0(x)-Y_0(x)]$, where $H_0$ is the Struve function and $Y_0$ the Bessel function of the second kind. Thus

$$U=C\left\{\frac1r-\frac{\pi q_s}{2}\,[H_0(q_sr)-Y_0(q_sr)]\right\}.$$

As a test of self-consistency, the induced charge was cut into rings and their Coulomb potentials were added to the bare one. At $q_sr=0.5$ and 2, for $q_sd=0$ and 3, this reproduced $U$ with a largest relative error of $2.6\times10^{-4}$.

The origin of the power is visible at small $q$. For $d=0$,

$$\frac1{q+q_s}=\frac1{q_s}-\frac{q}{q_s^2}+\cdots .$$

The constant transforms into a delta function at the origin. The next term contains $q=|\mathbf q|$, which has a cusp at $\mathbf q=0$. Differentiating the dipole integral once more with respect to $s$ and letting $s\to0$ gives $\int_0^\infty q^2e^{-qs}J_0(qr)dq\to-1/r^3$, so this term yields $+C/(q_s^2r^3)$. The cusp comes from the fields outside the sheet, which decay as $e^{-|q||z|}$. In a three-dimensional gas the corresponding denominator is $q^2+k_s^2$, with $k_s$ the screening wavenumber there. It is smooth at $\mathbf q=0$, and the potential is exponentially screened.

Screening is nevertheless complete in total charge. The magnitude of the induced density is $DU$, and its integral is $DU(q=0)=2\pi CD/q_s=1$ carrier. Its tail, with $CD=q_s/(2\pi)$, is

$$|\delta n|\to\frac{d+1/q_s}{2\pi r^3}.$$

The part of the screening charge beyond a large radius $R$ is therefore $(d+1/q_s)/R$ to leading order. The length $d+1/q_s$ plays the role of the dipole arm: the impurity height plus the screening length.

For numbers, take an ionized acceptor in a delta-doped layer, 20 nm from the centre of a Ge/SiGe quantum well that holds heavy holes at 4.2 K. Rough typical parameters are $m=0.07\,m_e$, relative permittivity 16, and $n=6\times10^{11}$ cm$^{-2}$, which is $0.006$ nm$^{-2}$. The negative acceptor attracts the holes, so $V=-U$. The Coulomb constant is $C=90.0$ meV nm, and $D=2.924\times10^{13}$ eV$^{-1}$cm$^{-2}=2.924\times10^{-4}$ meV$^{-1}$nm$^{-2}$. Hence

$$E_F=\frac{0.006}{2.924\times10^{-4}}=20.5\ \text{meV},$$

$$q_s=2\pi(90.0)(2.924\times10^{-4})=0.165\ \text{nm}^{-1}.$$

The screening length is 6.05 nm and $q_sd=3.31$. The tail coefficient is

$$\frac{C(1+q_sd)}{q_s^2}=3292\times4.307\approx1.42\times10^4\ \text{meV nm}^3 .$$

Directly under the acceptor $U=0.90$ meV, against 4.50 meV unscreened. This is about 4% of $E_F$, a weak perturbation. At 100 nm the tail law gives $1.42\times10^{-2}$ meV and the full integral $1.27\times10^{-2}$ meV, a ratio of 0.89; the bare value is 0.88 meV. The local exponent $-d\ln U/d\ln r$ is 1.2 at 20 nm, 2.35 at 50 nm, 2.79 at 100 nm and 2.94 at 200 nm. The cubic law thus describes this potential well only beyond roughly 100 nm.

An acceptor in the plane, with the other parameters fixed, has the smaller tail coefficient 3292 meV nm$^3$, although its bare potential is larger at equal $r$. Its dipole arm is shorter by the factor $1+q_sd=4.3$. It also reaches the law sooner: at 50 nm the ratio $U/U_{\rm tail}$ is 0.90, compared with 0.68 for the remote acceptor. Close to it, the local approximation is doubtful, because the potential varies over the screening length of 6 nm while $1/k_F$ is 5 nm. For a repulsive charge of the same magnitude, the linear solution reaches $E_F$ at 2.2 nm and cannot hold inside that radius. In Thomas-Fermi theory with the density kept from becoming negative, the sheet is empty out to about 2.5 nm, and the tail is about 20% larger than the linear one.

A purely cubic tail belongs to Thomas-Fermi theory. Linear quantum response replaces $D$ by $Dg(q)$. First-order perturbation of the occupied states, with occupations $f_k$ and two spins, gives

$$Dg(q)=2\,{\rm P}\!\!\int\frac{d^2k}{(2\pi)^2}\,\frac{f_k-f_{k+q}}{E_{k+q}-E_k}.$$

The substitution $\mathbf k\to-\mathbf k-\mathbf q$ shows that the two occupation terms contribute equally. With $E_{k+q}-E_k=\hbar^2(q^2+2\mathbf k\cdot\mathbf q)/(2m)$, at zero temperature

$$g(q)=\frac2\pi\,{\rm P}\!\!\int_{k<k_F}\frac{d^2k}{q^2+2\mathbf k\cdot\mathbf q}.$$

The angular integral is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$, and its principal value vanishes for $2k>q$. The remaining radial integral gives $g=1$ for $q<2k_F$ and

$$g=1-\sqrt{1-(2k_F/q)^2}\qquad(q>2k_F).$$

The small-$q$ cusp and the cubic tail survive, but a new singularity appears at $2k_F$. With $p=q-2k_F>0$, $g\simeq1-\sqrt{p/k_F}$, and the singular part of $1/(q+q_sg)$ is $q_s\sqrt{p/k_F}/(2k_F+q_s)^2$. At large $r$ use $J_0(qr)\simeq\sqrt{2/(\pi qr)}\cos(qr-\pi/4)$ and, with a vanishing convergence factor,

$$\int_0^\infty\sqrt p\,e^{ipr}dp=\frac{\sqrt\pi}{2r^{3/2}}e^{3\pi i/4}.$$

The phases combine to $\cos(2k_Fr+\pi/2)=-\sin2k_Fr$. The factors $2k_F/\sqrt{k_F}$, $1/\sqrt{\pi k_Fr}$ and $\sqrt\pi/(2r^{3/2})$ multiply to $1/r^2$, so

$$U_F(r)\simeq-\frac{Cq_s\,e^{-2k_Fd}}{(2k_F+q_s)^2}\,\frac{\sin2k_Fr}{r^2}.$$

At zero temperature this Friedel oscillation eventually exceeds the cubic tail. For the in-plane acceptor, a strong perturbation for which linear response gives only an estimate, the two leading amplitudes are equal at

$$r=\frac{(2k_F+q_s)^2}{q_s^3}=68\ \text{nm}.$$

For the remote acceptor the factor $e^{-2k_Fd}$ and the longer dipole arm reduce the ratio of the amplitudes to $1.5\times10^{-4}$ at 100 nm. The cubic tail of the remote charge is thus far less disturbed by the oscillation.

Temperature limits the oscillation. The response is an average of zero-temperature responses, weighted by minus the derivative of the Fermi function. With $k\simeq k_F+\delta/(\hbar v_F)$ for an energy shift $\delta$, this average multiplies the leading oscillation by

$$\frac{X}{\sinh X},\qquad X=\frac{2\pi kTr}{\hbar v_F}=\frac{\pi kT\,k_Fr}{E_F}.$$

At 4.2 K and 68 nm the factor is 0.92. Because it finally decays exponentially, the leading formulas bring the in-plane oscillation below the cubic tail again near 330 nm. Within a single subband, the change in $dn/d\mu$ is negligible at 4.2 K and a reduction of about 5% at 77 K. A real well has further subbands. For hard walls 15 nm apart and an out-of-plane mass of about $0.2\,m_e$, the second one lies 25 meV above the first, not far above $E_F$. If it has the same in-plane mass, its thermal occupation raises $dn/d\mu$ at 77 K to about $1.2D$ instead. Softer barriers lower it further: with barriers of 100 to 150 meV the spacing is only 18 to 19 meV, which is below $E_F$. The one-subband model then requires a narrower well or a lower density. Low barriers also limit the density itself. If all holes come from the acceptor layer, the field $4\pi Cn$ drops about 85 meV across the 12.5 nm between well edge and acceptors. The barrier edge at the acceptors then lies about 35 meV below the Fermi level for a 100 meV barrier, so that density cannot be transferred, and only about 12 meV above it for 150 meV.

Finite thickness shortens the dipole arm. Let $\ell$ be the mean separation, across the well, of two independently placed carriers. Averaging $e^{-q|z-z'|}$ over both changes $q_s$ to $q_s(1-q\ell)$ at small $q$, while a symmetric profile leaves the first-order source factor $e^{-qd}$ unchanged. The linear term in $q$ then contains $d+1/q_s-\ell$. For a hard-wall well 15 nm wide, $\ell=3.1$ nm, and the remote tail is multiplied by $22.95/26.05=0.88$. Doping on one side only also tilts the well and draws the holes toward the acceptors, by about 1.5 nm for hard walls and more for softer barriers, which shortens $d$ itself.

Exchange makes the gas easier to compress. In an unpolarized gas, exchange lowers the density at distance $r$ from a carrier by $(n/2)[2J_1(x)/x]^2$, with $x=k_Fr$. Half the Coulomb energy of the carrier with this missing density is the exchange energy per carrier, $-Ck_F\int_0^\infty[J_1(x)/x]^2dx=-4Ck_F/(3\pi)$, where $2\pi n=k_F^2$ was used. Multiplying by $n$, using $k_F=\sqrt{2\pi n}$ and differentiating twice, one finds

$$\frac1{D_x}=\frac1D-\frac{Ck_F}{\pi n}.$$

The correction is 27% of $1/D$. It reduces $1/q_s$ from 6.05 to 4.41 nm and multiplies the tail of the electrostatic potential, the one a test charge sees, by

$$\frac{4.41\,(4.41+20)}{6.05\,(6.05+20)}=0.68 .$$

The induced density depends only on the arm and changes by the milder factor $24.41/26.05=0.94$. A carrier feels the exchange potential as well as the electrostatic one; local equilibrium makes their sum $-\delta n/D$, so the total potential of a carrier also changes by 0.94. These numbers hold for a sheet of zero thickness. In the 15 nm hard-wall well, the spread of the holes across the well weakens exchange: the correction falls to about 13% of $1/D$, and the factor becomes 0.84 for the electrostatic tail and 0.97 for the density. Correlation is omitted in both estimates.

A gate alters the far field more strongly. Put a metal plane at height $h>d$, on the acceptor side. For a source in the sheet, the field above it varies as $\sinh q(h-z)/\sinh qh$, whose slope at the sheet is $-q\coth qh$. The source and observation points can be interchanged because the Poisson operator is symmetric. Hence

$$U(q)=2\pi C\,\frac{\sinh q(h-d)/\sinh qh}{q_s+\frac q2(1+\coth qh)} .$$

At small $q$ the numerator tends to $1-d/h$ with corrections of order $q^2$, and the denominator to $q_s+1/(2h)+q/2$. The linear term gives

$$U\to\frac{C(1-d/h)}{2[q_s+1/(2h)]^2r^3}.$$

The power survives because field lines still spread on the open side. With $h=60$ nm, the gated potential is 0.74 of the open one at 50 nm, 0.33 at 100 nm and 0.07 at 400 nm. With a second gate at $-h$, the denominator becomes $q_s+q\coth qh$. This and the numerator are even and smooth in $q$, so the cusp disappears and the decay is exponential. At 600 nm the calculated potential is then about $10^{-9}$ of the open value.

Of the corrections estimated here, a gate moves the far potential most: a single one at 60 nm lowers it by a factor of three at 100 nm. The mass is also uncertain at the level that matters; $0.09\,m_e$ in place of $0.07\,m_e$, with density and geometry fixed, multiplies the open tail by 0.74. The result is also the potential of one acceptor. If each hole came from one acceptor, the acceptors would lie about $n^{-1/2}=13$ nm apart, far closer than the distance at which the cubic law sets in. Their potentials overlap, and the single-charge result serves as the term to be summed over the layer, so long as the response remains linear. The small permittivity step at the barrier is neglected, and so is the large one at the free surface of an ungated sample. With air beginning 60 nm above the sheet, on the acceptor side, the potential is 1.25 times the open value at 100 nm but only 0.22 of it at 400 nm. The power remains 3, while the far coefficient falls to 0.17 of the open one. The open formula for the remote acceptor therefore requires a distant surface: at $r=100$ nm, air beginning 100 nm above the sheet raises the potential by 17%, and air beginning at 200 nm raises it by 4%. The surface must be distant compared with $r$: the same surface at 200 nm raises the potential by about 17% at $r=200$ nm and 16% at 400 nm.

## Values computed for the example and the checks

```
mass 0.07 m_e, permittivity 16.0, density 6.0e+11 cm^-2
acceptor distance 20.0 nm, well width 15.0 nm, T 4.2 K
Coulomb constant C = 90.00 meV nm
density of states D = 2.924e+13 eV^-1 cm^-2
Fermi energy = 20.52 meV; kT = 0.362 meV
kF = 0.1942 nm^-1; 2 kF = 0.3883 nm^-1
qs = 0.1654 nm^-1; 1/qs = 6.048 nm; qs*d = 3.307
tail coefficient, in plane = 3291.7 meV nm^3
tail coefficient, d=20 nm = 14177.3 meV nm^3
real-space rebuild: largest relative error = 2.6e-04
total induced charge / (-impurity charge) = 1.000000
in plane: x=qs*r, U/tail, lower bound 1-9/x^2
     5  0.78994  0.64000
    10  0.92592  0.91000
    50  0.99644  0.99640
   200  0.99978  0.99977
d=20 nm, r=0: U = 0.8996 meV; bare = 4.500 meV
d=20 nm: r(nm), bare, U, tail (meV), U/tail, exponent
    20 3.1819 4.046e-01 1.772e+00 0.2283 1.205
    50 1.6712 7.690e-02 1.134e-01 0.6780 2.350
   100 0.8825 1.267e-02 1.418e-02 0.8934 2.789
   200 0.4478 1.720e-03 1.772e-03 0.9708 2.942
   400 0.2247 2.199e-04 2.215e-04 0.9925 2.985
d=0 nm: r(nm), bare, U, tail (meV), U/tail, exponent
    20 4.4999 2.716e-01 4.115e-01 0.6602 2.472
    50 1.8000 2.367e-02 2.633e-02 0.8988 2.821
   100 0.9000 3.192e-03 3.292e-03 0.9697 2.942
   200 0.4500 4.081e-04 4.115e-04 0.9920 2.984
   400 0.2250 5.133e-05 5.143e-05 0.9980 2.996
in plane: U equals Fermi energy at r = 2.15 nm
in plane: Friedel amplitude = cubic tail at r = 67.8 nm
  thermal damping of the oscillation there = 0.917
d=20 nm, r=100 nm: Friedel amplitude / tail = 1.45e-04
thickness: mean carrier separation across well = 3.100 nm
  tail factor from thickness, d=20 nm = 0.881
exchange share of inverse compressibility = 0.271
  tail factor from exchange, d=20 nm = 0.683
tail factor for mass 0.09, d=20 nm = 0.738
one gate at 60 nm: U(gated)/U(open), d=20 nm
  r=50 nm: 0.7367
  r=100 nm: 0.3282
  r=200 nm: 0.0904
  r=400 nm: 0.0726
two gates at 60 nm, r=600 nm: |U|/U(open) = 9.6e-10
loss of dn/dmu at 4.2 K = 2.4e-25
dn/dmu relative to D at 77 K = 0.9546
```
